# Why Positive Charge Near the Injector Enhances Fowler-Nordheim Current More

**Question.** A gate insulator carries a Fowler-Nordheim current at a fixed applied voltage. Why does a sheet of positive charge near the injecting electrode usually raise this current more than an equal sheet near the collector, and when does it not?

**Answer.**

## Where the countercharge goes

Let the insulator fill \(0<x<d\), with permittivity \(\varepsilon\). The electron-injecting electrode is at \(x=0\), and the collector at \(x=d\) is held at the higher potential \(V\). Both electrodes are metals with the same work function, so the whole applied voltage lies across the insulator. A thin, uniform sheet of fixed charge \(Q>0\) per unit area sits at \(x=s\).

The sheet draws negative countercharge onto the two electrodes, \(-Q\) in total. What matters is how this countercharge is shared. Countercharge on the injector strengthens the field where electrons enter the barrier. Countercharge on the collector belongs to field lines that run between sheet and collector, and these do not pass through the entrance of the barrier.

To find the shares, let \(\psi(x)\) be the electrostatic potential, with \(\psi(0)=0\) and \(\psi(d)=V\), and let \(F=d\psi/dx\). This \(F\) is positive when electrons are pushed towards the collector. Poisson's equation, \(d^2\psi/dx^2=-\rho/\varepsilon\), makes \(F\) drop by \(Q/\varepsilon\) across the sheet. With \(F_c\) on the injector side and \(F_a\) on the collector side,

\[
F_a=F_c-\frac{Q}{\varepsilon},\qquad F_c s+F_a(d-s)=V .
\]

The second equation is the condition of fixed voltage. Inserting the first into it gives \(F_c d-(Q/\varepsilon)(d-s)=V\). With \(F_0=V/d\),

\[
F_c=F_0+\frac{Q}{\varepsilon}\left(1-\frac sd\right),\qquad
F_a=F_0-\frac{Q}{\varepsilon}\frac sd .
\]

The surface charge on the injector is \(-\varepsilon F_c\), so the injector takes the share \(1-s/d\) of the countercharge and the collector takes \(s/d\). A sheet near the collector therefore adds little to the injecting field.

The fixed voltage is essential here. If the collector field \(F_a\) were held fixed instead, \(F_c=F_a+Q/\varepsilon\) would not depend on \(s\) at all, and every sheet lying beyond the tunnelling region would have the same effect.

## Why the injecting field is not the whole answer

An electron at the injector's Fermi level meets the barrier \(U(x)=\varphi-e\psi(x)\), where \(\varphi\) is the barrier height at the injector. Without the sheet, it leaves the barrier at the tunnelling distance

\[
x_t=\frac{\varphi}{eF_0}.
\]

The sheet raises the potential by

\[
\delta\psi(x)=\frac Q\varepsilon
\begin{cases}
x(1-s/d), & x<s,\\
s(1-x/d), & x>s .
\end{cases}
\]

The first line is the extra field times \(x\). The second follows by subtracting \((Q/\varepsilon)(x-s)\), because the field is weaker behind the sheet. The barrier is thus lowered by a triangle with its peak at the sheet.

In the WKB approximation the transmission is \(T=e^{-S}\), with

\[
S=\frac{2\sqrt{2m}}{\hbar}\int\sqrt{U}\,dx,\qquad
\delta S=-\frac{\sqrt{2m}}{\hbar}\int_0^{x_t}\frac{e\,\delta\psi}{\sqrt U}\,dx ,
\]

where \(m\) is the tunnelling mass. The second expression is the first-order change, using \(\delta\sqrt U=\delta U/(2\sqrt U)\). Two facts can be read from it. Lowering the barrier beyond \(x_t\) is useless. Within \(x_t\), lowering counts with the weight \(1/\sqrt U\), which grows towards the exit.

For sheets at \(a\) and \(d-a\), the two triangles are mirror images with equal area. If \(x_t<d/2\), the sheet near the collector has its peak outside the tunnelling region and offers only part of the rising side of its triangle. The sheet near the injector has its peak either inside this region or closer to it. For \(a<d/2\), the potential change of the nearer sheet exceeds that of the farther one by \((Q/\varepsilon)\,x(1-2a/d)\) for \(x<a\) and by \((Q/\varepsilon)\,a(1-2x/d)\) for \(a<x<d/2\). Both are positive, so the nearer sheet lowers the barrier more at every point of the tunnelling path, and it reduces \(S\) more whatever the positive weight. This is the physical reason for the asymmetry. The size of the effect, and the influence of the current's prefactor, still have to be calculated.

## The exponent with the sheet in place

On a stretch of constant field, \(dx=-dU/(eF)\), so

\[
\int\sqrt U\,dx=\frac{2}{3eF}\left(U_{\rm start}^{3/2}-U_{\rm end}^{3/2}\right).
\]

Let \(\varphi_s=\varphi-eF_cs\) be the barrier remaining at the sheet, replaced by zero if the electron has already left the barrier. Adding the two stretches gives

\[
S=A\left[\frac{\varphi^{3/2}-\varphi_s^{3/2}}{F_c}+\frac{\varphi_s^{3/2}}{F_a}\right],
\qquad A=\frac{4\sqrt{2m}}{3\hbar e}.
\]

This requires \(eV>\varphi\), so that the exit lies inside the insulator. When \(\varphi_s=0\), the second term is absent. Without charge, \(S=b=A\varphi^{3/2}/F_0\), the usual Fowler-Nordheim exponent.

For a small sheet, define \(\eta=Q/(\varepsilon F_0)\) and regroup:

\[
S=A\left[\frac{\varphi^{3/2}}{F_c}+\varphi_s^{3/2}\left(\frac1{F_a}-\frac1{F_c}\right)\right].
\]

To first order, \(1/F_c=[1-\eta(1-s/d)]/F_0\) and \(1/F_a-1/F_c=\eta/F_0\). The latter is already of first order, so \(\varphi_s\) may take its value without charge, \(\varphi(1-s/x_t)\). Hence

\[
S=b(1-\eta w),\qquad
w=1-\frac sd-\left(1-\frac s{x_t}\right)^{3/2},
\]

where the last term is zero for \(s>x_t\). The part \(1-s/d\) is the injector's share of the countercharge. The subtracted part is the penalty for the weaker field behind a sheet that lies inside the tunnelling region.

## From transmission to current

The current also has a prefactor. At zero temperature, with spin included and the momentum \(\hbar k_\parallel\) along the electrode conserved,

\[
J=\frac{e}{\pi\hbar}\int_{-\infty}^{E_F}dE\int\frac{d^2k_\parallel}{(2\pi)^2}\,T .
\]

An electron of total energy \(E\) sees a barrier raised by \(u=(E_F-E)+\hbar^2k_\parallel^2/2m\). Since \(d^2k_\parallel/(2\pi)^2\) equals \(m/(2\pi\hbar^2)\) times the element of \(\hbar^2k_\parallel^2/2m\), and two non-negative energies can add up to \(u\) along a range of length \(u\),

\[
J=\frac{em}{2\pi^2\hbar^3}\int_0^\infty u\,e^{-S(\varphi+u)}\,du
\simeq\frac{em}{2\pi^2\hbar^3}\frac{e^{-S}}{c^2},\qquad c=\frac{dS}{d\varphi}.
\]

The last form uses \(S(\varphi+u)\simeq S+cu\) and assumes that the metal supplies the required states. Without charge, \(c=2\sqrt{2m\varphi}/(\hbar eF_0)\), which returns the Fowler-Nordheim law \(J=e^3F_0^2e^{-b}/(8\pi h\varphi)\).

With the sheet, differentiating \(S\) at fixed fields replaces each power \(3/2\) by \(\tfrac32\) times the power \(1/2\). The same expansion then gives \(c=(3b/2\varphi)(1-\eta p)\), with

\[
p=1-\frac sd-\left(1-\frac s{x_t}\right)^{1/2},
\]

where again the last term is zero for \(s>x_t\). Therefore

\[
\delta\ln J=\frac{Q}{\varepsilon F_0}\,(b\,w+2p).
\]

Very close to \(s=x_t\) the square root cannot be expanded in this way, and the integral for \(J\) should be used.

## Comparing a sheet with its mirror image

Take \(a<d/2\) and \(\lambda=x_t/d<1/2\). The sheet at \(d-a\) lies beyond \(x_t\), so its \(w\) and \(p\) both equal \(a/d\). Let \(\Delta\) be the value of \(bw+2p\) at \(a\) minus that at \(d-a\).

If \(a\ge x_t\), the nearer sheet has \(w=p=1-a/d\), and

\[
\Delta=(b+2)\left(1-\frac{2a}{d}\right)>0 .
\]

If \(a<x_t\), put \(r=\sqrt{1-a/x_t}\), so that \(a/d=\lambda(1-r^2)\). Then

\[
\Delta=b\left[1-r^3-2\lambda(1-r^2)\right]+2\left[1-r-2\lambda(1-r^2)\right].
\]

Write \(2\lambda=1-(1-2\lambda)\) and use \(1-r^3-(1-r^2)=r^2(1-r)\) and \(1-r-(1-r^2)=-r(1-r)\). This gives

\[
\Delta=(1-r)\left[br^2-2r+(1-2\lambda)(1+r)(b+2)\right].
\]

Completing the square, \(br^2-2r=b(r-1/b)^2-1/b\ge-1/b\). Since \(1+r>1\), the bracket is positive whenever

\[
1-\frac{2x_t}{d}\ge\frac1{b(b+2)} .
\]

For the large exponents of Fowler-Nordheim tunnelling, this says little more than \(x_t<d/2\). Under this sufficient condition, and to first order in \(Q\), the sheet nearer the injector wins against its mirror image.

## Nearer is not always stronger

The result compares mirror positions. It does not say that the gain keeps growing as the sheet approaches the injector. For \(s\ll x_t\),

\[
w\simeq s\left(\frac{3}{2x_t}-\frac1d\right),
\]

which vanishes at the electrode. There the sheet and its countercharge form a thin double layer, whose potential step tends to zero with its thickness. The effect of the sheet also vanishes at \(s=d\), where all the countercharge is on the collector.

In between, \(w\) is largest where \(\tfrac{3}{2x_t}\sqrt{1-s/x_t}=1/d\), that is, at

\[
s=x_t\left(1-\frac{4x_t^2}{9d^2}\right),
\]

inside the tunnelling distance. For \(x_t<d/2\) the shift is less than \(x_t/9\), so a sheet there strengthens the field over nearly the whole tunnelling path.

## A numerical case

Consider 12 nm of Al2O3 between two identical metal electrodes at 7.2 V, with a barrier of 2.8 eV, a tunnelling mass of 0.23 free-electron masses and a relative permittivity of 9. The sheet holds \(3\times10^{12}\) elementary charges per cm², or 0.481 µC/cm². Then \(F_0=6.00\) MV/cm, \(Q/\varepsilon=0.603\) MV/cm and \(\eta=0.1005\). The tunnelling distance is \(2.8/0.6=4.67\) nm, or \(0.389\,d\), and \(b=153.5/6.00=25.58\). The mirror condition holds easily: \(1-2x_t/d=0.222\), while 0.0014 is needed.

For the sheet 2 nm from the injector, \(F_c=6.00+0.603\times0.833=6.50\) MV/cm, \(w=0.401\) and \(p=0.077\). Thus

\[
\delta\ln J=0.1005\,(25.58\times0.401+2\times0.077)=1.05 .
\]

For the sheet 2 nm from the collector, \(F_c=6.10\) MV/cm and \(w=p=0.167\), so \(\delta\ln J=0.1005\times27.58\times0.167=0.46\).

Numerical integration over \(u\), with the full bent barrier, gives these currents:

- no charge: \(1.48\times10^{-4}\) A/cm²;
- sheet near the injector: \(4.22\times10^{-4}\) A/cm², a gain of 2.85;
- sheet near the collector: \(2.33\times10^{-4}\) A/cm², a gain of 1.57.

The near sheet thus gives 1.81 times the current of the far one. Putting \(F_c=6.50\) MV/cm into the Fowler-Nordheim law for the near sheet would predict a gain of 8.5. That is far too large, because the electron passes the sheet after 2 nm and then tunnels on through a field of only 5.90 MV/cm.

Moving the same sheet through the film, in steps of 0.05 nm, shows the rise and fall. The gain is 1.03 at 0.05 nm, 1.77 at 1 nm, 4.97 at 4 nm, 3.75 at 6 nm and 1.01 at 11.95 nm. Its maximum, 5.06, is at 4.30 nm, close to the barrier exit at about 4.4 nm for that sheet position.

The order can also reverse. At 3.11 V the tunnelling distance without charge is \(0.9\,d\), and the sheet near the injector gives only about half the current of its mirror image. At this voltage both currents are below \(10^{-18}\) A/cm² at zero temperature, and a few times larger at 300 K, far too small to measure. Now the far sheet's triangle has its peak inside the tunnelling region, near the exit, where the weight \(1/\sqrt U\) is large. For this pair the order stays reversed up to about 4.0 V, where \(x_t=0.70\,d\). Pairs closer to the middle stay reversed, more weakly, up to about 4.6 V, where \(x_t=0.61\,d\). At 4.4 V a sheet at 5 nm gives 0.93 of the current of a sheet at 7 nm, which is about \(7\times10^{-11}\) A/cm².

## What a real gate film changes

The material parameters are rough typical values for such films, and the largest field is about 0.8 of a rough breakdown field of 8 MV/cm. The model leaves out several effects, which can be sized through the near/far ratio of transmission at the Fermi level, 1.84 in the simple model. An image force with optical permittivity 3.1 lowers the barrier by about 0.53 eV, yet leaves the ratio at 1.86. A numerical wave solution, including reflection at the collector, gives 1.79 for free-electron electrodes with a Fermi depth of 5 eV, and interference moves it about 5 per cent to either side of the WKB value between 6.8 and 7.6 V; with a Fermi depth of 11.7 eV it gives 1.84 and stays within 1 per cent of the WKB value. Replacing \(U\) by \(U(1-U/E_g)\) in the decay constant, with a gap \(E_g=6.5\) eV, reduces the ratio to 1.58. A square lattice of charges with this density has a spacing of 5.8 nm, more than the 2 nm distance from the electrode, so a uniform sheet is a crude picture; a square lattice of point charges, averaged over straight tunnelling paths, gives 1.92. Heating to 300 K multiplies the near and far currents by almost the same factor, about 1.24. Three effects are not sized: the random positions of real charges, whose chance clusters can raise the average current of the near sheet well beyond the lattice value; tunnelling through the charged defects themselves; and changes of their charge during stress. With a silicon electrode, part of the applied voltage would also drop in the silicon.

In a stack of different dielectrics, the injector's share is no longer set by distance alone. Let \(D_c=\varepsilon F_c\) at the injector. Fixed voltage requires \(D_c\int_0^d dx/\varepsilon-Q\int_s^d dx/\varepsilon=V\), so the share is

\[
\frac{\int_s^d dx/\varepsilon}{\int_0^d dx/\varepsilon}.
\]

A high-permittivity layer between the sheet and the collector makes the numerator smaller than a low-permittivity layer of the same thickness would. In a two-layer stack with the high-permittivity layer at the collector, charge at a given distance from the collector adds less to the injecting field than it would in a uniform film of the same thickness made of the lower-permittivity material.
